# Shot-Noise-Limited SNR When Pixel Pitch Is Halved, with Read-Noise Correction

## 1. Definitions and conventions

A sensor with square pixels of pitch $p$ is lit uniformly. The irradiance $E$ is the light power per unit area at the sensor surface, $t$ is the exposure time, and $\lambda$ is the vacuum wavelength of the light. The quantum efficiency $\eta$ is the probability that a photon falling anywhere on the pixel area gives a collected electron. Losses between the light-sensitive regions are therefore included in $\eta$.

The pitch changes from $p$ to $p/2$ while $E$, $t$, $\lambda$ and $\eta$ stay fixed. Fixed $\eta$ is a condition on the comparison: if the smaller pixel collects a smaller fraction of its light, its signal falls further than calculated here.

The signal-to-noise ratio of one pixel in one exposure is

$$
\mathrm{SNR}=\frac{\text{mean electron number}}{\text{standard deviation of that number}} .
$$

In decibels it is $20\log_{10}\mathrm{SNR}$. The loss factor is

$$
R=\frac{\mathrm{SNR}(p)}{\mathrm{SNR}(p/2)},
$$

so $R>1$ means that the smaller pixel has the lower ratio.

Photons are taken to arrive and convert independently, each giving at most one electron. Pixels are below saturation. Dark current and differences of gain between pixels are left out at first; Section 7 returns to both.

The photon energy is written with $\hbar$. No electric or magnetic field enters the algebra, so the choice of an electromagnetic unit system has no effect, and numbers are given in practical units.

## 2. The mean signal

Light of angular frequency $\omega=2\pi c/\lambda$ has photon energy

$$
\varepsilon=\hbar\omega=\frac{2\pi\hbar c}{\lambda}.
$$

The energy falling on one pixel is power per area times area times time, $Ep^2t$. Dividing by $\varepsilon$ gives the mean number of photons, and multiplying by $\eta$ gives the mean number of electrons:

$$
N=\frac{\eta E t p^2}{\varepsilon}.
$$

With everything except the pitch fixed,

$$
N(p/2)=\frac{\eta E t}{\varepsilon}\,\frac{p^2}{4}=\frac{N(p)}{4}.
$$

From here on, $N$ without an argument belongs to the large pixel, and the small pixel has $N/4$ electrons on average.

## 3. Why the noise is the square root of the signal

Consider a patch of the sensor much larger than a pixel, on which $M$ photons fall at random positions. Let $q$ be the probability that a given photon lands in one chosen pixel and gives an electron there. For photon number $i$, define $b_i=1$ if this happens and $b_i=0$ if it does not. The electron count is

$$
n=\sum_{i=1}^{M}b_i .
$$

Each $b_i$ has mean $\langle b_i\rangle=q$. Since $0^2=0$ and $1^2=1$, we have $b_i^2=b_i$, and so

$$
\mathrm{Var}(b_i)=\langle b_i^2\rangle-\langle b_i\rangle^2=q-q^2=q(1-q).
$$

Means add, and for independent variables the variances add as well. Therefore

$$
\langle n\rangle=Mq=N,\qquad \mathrm{Var}(n)=Mq(1-q)=N(1-q).
$$

If the patch contains many pixels, $q$ is small. Taking $q\to0$ at fixed $N=Mq$ gives $\mathrm{Var}(n)\to N$. The standard deviation is then $\sqrt N$, which is the shot noise.

The same argument shows that the counts of two pixels become uncorrelated in this limit. Let $b_i$ and $b_i'$ refer to two different pixels of equal size. One photon cannot give an electron in both, so $b_ib_i'=0$, and the covariance for one photon is $0-q^2=-q^2$. Different photons contribute nothing, because they are independent. For the counts $n$ and $n'$,

$$
\frac{\mathrm{Cov}(n,n')}{\mathrm{Var}(n)}=\frac{-Mq^2}{Mq(1-q)}=-\frac{q}{1-q}\longrightarrow 0 .
$$

The small negative value at finite $q$ comes from fixing the total number of photons: those that land in one pixel are missing elsewhere.

## 4. Leading order: a factor of two

When shot noise is the whole noise,

$$
\mathrm{SNR}=\frac{N}{\sqrt N}=\sqrt N=p\,\sqrt{\frac{\eta E t}{\varepsilon}} .
$$

The ratio is proportional to the pitch, not to the area. For the small pixel,

$$
\mathrm{SNR}(p/2)=\frac{N/4}{\sqrt{N/4}}=\frac{N/4}{\sqrt N/2}=\frac{\sqrt N}{2},
$$

and hence

$$
R_0=\frac{\sqrt N}{\sqrt N/2}=2,\qquad 20\log_{10}2\approx 6.02\ \text{dB}.
$$

The signal falls by four, but the noise falls by two. The smaller pixel is quieter in absolute terms and noisier relative to its signal.

**Numbers.** Take the round parameters $\lambda=550$ nm, $E=0.01\ \mathrm{W/m^2}$, $t=10$ ms and $\eta=0.6$, with the pitch reduced from 2 µm to 1 µm. The photon energy is $\varepsilon=3.612\times10^{-19}$ J. For the large pixel,

$$
N=\frac{0.6\times0.01\times0.01\times(2\times10^{-6})^2}{3.612\times10^{-19}}
=\frac{2.4\times10^{-16}}{3.612\times10^{-19}}\approx 664.5 .
$$

The small pixel collects $664.5/4\approx166.1$ electrons. The shot noises are $\sqrt{664.5}\approx25.78$ and $\sqrt{166.1}\approx12.89$ electrons. Without other noise these are also the two signal-to-noise ratios, and their quotient is 2.

## 5. The first correction: read noise

Reading a pixel adds a random error of zero mean and standard deviation $\sigma$, expressed in electrons. It is independent of the photon count and is taken to be the same for both pixel sizes. The mean signal is unchanged, and the variances add:

$$
\mathrm{SNR}(p)=\frac{N}{\sqrt{N+\sigma^2}},\qquad
\mathrm{SNR}(p/2)=\frac{N/4}{\sqrt{N/4+\sigma^2}} .
$$

Dividing the first by the second,

$$
R=\frac{N}{N/4}\sqrt{\frac{N/4+\sigma^2}{N+\sigma^2}}
=4\sqrt{\frac{N/4+\sigma^2}{N+\sigma^2}}
=2\sqrt{\frac{N+4\sigma^2}{N+\sigma^2}} .
$$

In the last step a factor $1/4$ was taken out of the numerator under the root; its square root turns the prefactor 4 into 2.

The natural small parameter is the ratio of read-noise variance to shot-noise variance in the large pixel,

$$
x=\frac{\sigma^2}{N}.
$$

Dividing numerator and denominator by $N$ gives

$$
R=2\sqrt{\frac{1+4x}{1+x}}=2\sqrt{1+u},\qquad u=\frac{3x}{1+x},
$$

because $1+4x=(1+x)+3x$. For small $x$, $u=3x-3x^2+\dots$, and $\sqrt{1+u}=1+u/2-u^2/8+\dots$. Keeping terms up to $x^2$,

$$
\sqrt{1+u}=1+\frac{3x-3x^2}{2}-\frac{9x^2}{8}+\dots
=1+\frac{3x}{2}-\frac{21x^2}{8}+\dots,
$$

so that

$$
R=2+\frac{3\sigma^2}{N}-\frac{21}{4}\,\frac{\sigma^4}{N^2}+\dots
$$

The first correction is positive: read noise makes the loss larger than two. The reason is that it does not shrink with the pixel. Its variance relative to the shot-noise variance is $x$ in the large pixel and $\sigma^2/(N/4)=4x$ in the small one. The two ratios are reduced by the relative amounts $x/2$ and $2x$ to first order, and the difference, $3x/2$, is the relative increase of $R$.

### How good is the first correction?

The error of $R\approx2+3x$ can be bounded without relying on the series. Write it as two parts:

$$
(2+3x)-R=(3x-u)+(2+u-2\sqrt{1+u}).
$$

The first part is

$$
3x-\frac{3x}{1+x}=\frac{3x^2}{1+x},
$$

which lies between 0 and $3x^2$. The second part is a perfect square:

$$
2+u-2\sqrt{1+u}=\left(\sqrt{1+u}-1\right)^2 .
$$

For $u\ge0$ we have $0\le\sqrt{1+u}-1\le u/2$, and $u\le3x$, so this part lies between 0 and $9x^2/4$. Adding the bounds,

$$
0\le(2+3x)-R\le\frac{21}{4}x^2 .
$$

The first-order formula thus never underestimates the loss in this model.

**Numbers.** With $\sigma=2$ electrons and the bright exposure above, $x=4/664.5\approx0.0060$. The first-order result is $R\approx2+3\times0.0060\approx2.018$. The full expression gives

$$
R=2\sqrt{\frac{664.5+16}{664.5+4}}\approx2.018 .
$$

The bound on the difference is about $2\times10^{-4}$, below the last digit quoted. Read noise changes the factor of two by about 0.9% here.

### A criterion for using the factor of two

Suppose the loss may exceed two by at most a relative amount $f-1$, so that $R\le2f$ with $1<f<2$. Both sides are positive, so squaring preserves the inequality:

$$
\frac{N+4\sigma^2}{N+\sigma^2}\le f^2 .
$$

Multiplying by the positive denominator and collecting terms,

$$
N+4\sigma^2\le f^2N+f^2\sigma^2
\quad\Longrightarrow\quad
N\ge\sigma^2\,\frac{4-f^2}{f^2-1}.
$$

For $f=1.05$ the fraction is $2.8975/0.1025\approx28.3$. With $\sigma=2$ electrons, the large pixel must collect at least $4\times28.3\approx113$ electrons. The first-order formula would require $3x/2\le0.05$, or $N\ge30\sigma^2=120$ electrons. It is slightly stricter, as it must be, since it overestimates the loss.

## 6. The opposite limit and the region between

When $N\ll\sigma^2$, the small parameter is $y=N/\sigma^2=1/x$. Dividing numerator and denominator by $\sigma^2$,

$$
R=2\sqrt{\frac{4+y}{1+y}}=4\sqrt{\frac{1+y/4}{1+y}} .
$$

To first order, $\sqrt{1+y/4}\approx1+y/8$ and $1/\sqrt{1+y}\approx1-y/2$. Their product is $1-3y/8$, and therefore

$$
R\approx4-\frac{3}{2}\,\frac{N}{\sigma^2}.
$$

In this limit the noise is nearly the same for both pixels, while the signal still falls by four. The loss is then four. Since $u=3x/(1+x)=3-3/(1+x)$ rises steadily from 0 towards 3 as $x$ grows, $R=2\sqrt{1+u}$ rises steadily from 2 towards 4.

**Numbers.** Reduce the irradiance by a factor of 100, to $10^{-4}\ \mathrm{W/m^2}$, and keep $\sigma=2$ electrons. The large pixel now collects 6.65 electrons and the small one 1.66. The ratios are

$$
\mathrm{SNR}(p)=\frac{6.65}{\sqrt{6.65+4}}\approx2.04,\qquad
\mathrm{SNR}(p/2)=\frac{1.66}{\sqrt{1.66+4}}\approx0.70,
$$

and the loss factor is 2.92. In the small pixel the noise exceeds the mean signal.

Neither expansion is useful here. With $x\approx0.60$, the bright-light formula gives $2+3x\approx3.8$; with $y\approx1.66$, the dim-light formula gives $4-1.5y\approx1.5$, which is even below the lower limit of two. The read-noise and shot-noise variances are comparable, and the full expression for $R$ is needed.

## 7. Two other departures from the simple estimate

**Dark current proportional to area.** Suppose thermal generation adds, on average, $D$ electrons to the large pixel and $D/4$ to the small one. Let these electrons also obey counting statistics, and let their known mean be subtracted from the signal. Their variance remains. Without read noise,

$$
\mathrm{SNR}(p)=\frac{N}{\sqrt{N+D}},\qquad
\mathrm{SNR}(p/2)=\frac{N/4}{\sqrt{(N+D)/4}}=\frac12\,\frac{N}{\sqrt{N+D}} .
$$

Such a dark current lowers both ratios but leaves their quotient at two. An added noise variance raises the loss above two if it falls by less than the factor of four in area. Read noise, which does not fall at all, is one example.

**Gain differences between pixels.** Let the mean count vary from pixel to pixel as $N(1+g)$, where $g$ has zero mean and standard deviation $k$, the same for both pitches. Take the noise to be the spread over a uniformly lit patch. The average shot-noise variance is $N$, and the spread of the means adds $k^2N^2$. Without read noise,

$$
\mathrm{SNR}(p)=\frac{N}{\sqrt{N+k^2N^2}}=\sqrt{\frac{N}{1+k^2N}},
$$

and replacing $N$ by $N/4$ gives the small pixel. The quotient is

$$
R=2\sqrt{\frac{1+k^2N/4}{1+k^2N}}\approx2-\frac{3}{4}k^2N\qquad(k^2N\ll1).
$$

The correction now has the opposite sign. At large $k^2N$ the loss tends to one, because noise proportional to the signal gives a ratio that does not depend on the signal. Shot noise therefore dominates, and keeps the loss close to two, in a window of signal levels,

$$
\sigma^2\ll N\ll\frac{1}{k^2},
$$

with $N$ also below saturation. If read noise or gain differences are so large that this window closes, the spread over the patch has no shot-noise-limited range. This applies to uncorrected images: the gain pattern is fixed from one exposure to the next, and dividing it out after calibration largely removes the term $k^2N^2$. With both effects present the loss still passes through two at $N=2\sigma/k$, but there it does so because the two corrections cancel, whether or not shot noise dominates.

## 8. Equal area instead of equal pixel count

The loss refers to one pixel. Four small pixels cover the area of one large pixel, and their counts are uncorrelated in the limit of Section 3. Their sum has mean $4\times N/4=N$ and shot-noise variance $4\times N/4=N$. Its shot-limited ratio is $\sqrt N$, that of the large pixel. The information per area has not been lost; it has been divided among finer samples, and summing gives up the finer sampling.

If each small pixel is read before the sum is taken, four independent read errors enter:

$$
\mathrm{SNR}_{\text{sum}}=\frac{N}{\sqrt{N+4\sigma^2}} .
$$

Compared with the large pixel,

$$
\frac{\mathrm{SNR}_{\text{sum}}}{\mathrm{SNR}(p)}
=\sqrt{\frac{N+\sigma^2}{N+4\sigma^2}}=\frac{2}{R}\approx1-\frac{3\sigma^2}{2N}\qquad(\sigma^2\ll N).
$$

In the dim example the sum reaches $6.65/\sqrt{6.65+16}\approx1.40$. This is twice the value of one small pixel, but still only about 69% of the large pixel's 2.04.

A longer exposure behaves differently. Since $N\propto tp^2$, exposing the small pixel for $4t$ restores $N$ electrons with a single read. In this model its ratio then equals that of the large pixel even when read noise matters. A dark current proportional to area does not change this, because the small pixel then gathers the same $D$ dark electrons in the time $4t$. A dark current that falls by less than the area would leave the small pixel with the lower ratio.

## 9. Reading the numerical checks

The numerical output contains two kinds of check on the counting argument. In the first, the mean and variance are summed directly from the binomial distribution for a patch of $10^4$ large pixels. The loss factor comes out as 2.00005 rather than 2. Section 3 explains the excess. At finite $q$ the ratio is $\sqrt{N/(1-q)}$, and the small pixel has $q/4$ in place of $q$, so

$$
R=2\sqrt{\frac{1-q/4}{1-q}}\approx2\left(1+\frac{3q}{8}\right).
$$

With $q=0.6/10^4=6\times10^{-5}$ the excess is about $4.5\times10^{-5}$, in agreement with the printed value. It is an effect of the finite patch with a fixed photon number.

In the second, photons are scattered at random over a patch and the electrons in each pixel are counted. The bright case, simulated without read noise, gives a loss factor of 2.021. The resemblance to the read-noise value 2.018 is accidental. A standard deviation estimated from $10^4$ large pixels has a relative sampling error of about $1/\sqrt{2\times10^4}\approx0.7\%$, and the result differs from two by about 1%. The correlation between neighbouring pixels, $-0.0075$, is likewise comparable with its sampling error of about 0.007.

In the dim case the simulated loss, 2.919, agrees closely with the formula. The simulated ratio for four summed pixels is 1.405 against 1.396, a difference of 0.6%. This is within the 2% tolerance of the test, but it is about two and a half times the sampling error of roughly 0.25% expected for 160,000 sums. One run cannot show whether this is more than chance, so the simulation supports that formula at the level of one percent, not more finely.

## Computed values

```
INPUTS
wavelength: 550 nm
irradiance, bright case: 0.01 W/m^2
irradiance, dim case: 0.0001 W/m^2
exposure time: 10 ms
quantum efficiency: 0.6
large pitch: 2 um
small pitch: 1 um
read noise: 2 electrons
BRIGHT CASE, SHOT NOISE ONLY
photon energy: 3.612e-19 J
photons on large pixel: 1108
photons on small pixel: 277
electrons, large pixel: 664.5
electrons, small pixel: 166.1
shot noise, large pixel: 25.78 electrons
shot noise, small pixel: 12.89 electrons
SNR, large pixel: 25.78
SNR, small pixel: 12.89
SNR loss factor: 2.000
SNR loss: 6.02 dB
loss factor from binomial sums: 2.00005
simulated SNR, large pixel: 26.02
simulated SNR, small pixel: 12.88
simulated loss factor: 2.021
simulated neighbour correlation: -0.0075
WITH READ NOISE
bright case, loss factor: 2.018
dim case, electrons, large pixel: 6.65
dim case, electrons, small pixel: 1.66
dim case, SNR, large pixel: 2.037
dim case, SNR, small pixel: 0.698
dim case, loss factor: 2.917
dim case, simulated loss: 2.919
dim case, SNR, four small pixels summed: 1.396
dim case, simulated SNR of that sum: 1.405
large-pixel electrons for loss within 5%: 113
same threshold over read noise squared: 28.3
```
